**Coupled heavy- and light-hole scattering by ionized acceptors**

The program evaluates the relaxation times τ_h and τ_l of heavy and light holes in spherical parabolic bands, using intraband factors T_h and T_l, interband escape s, interband return b, and r = √(m_l/m_h). It asserts that the angular formulas agree with quadrature and that the coupled times agree with a Boltzmann equation solved on two discretized spheres with numerically diagonalized Luttinger states. It also asserts, over a scan of mass ratios and screening strengths, that neglecting interband transitions overestimates the conductivity. Further assertions cover the equal-mass limit, the acoustic-phonon average and the weak-coupling Born cross section.

For rough germanium parameters at 77 K and 10¹⁶ cm⁻³ ionized acceptors, the coupled model gives a total mobility of about 27,800 cm²/(V s). Neglecting interband transitions raises the heavy-hole, light-hole and total mobilities by 3%, 64% and 11%. The output also gives rough sizes for the effects of acoustic phonons, incomplete ionization, band anisotropy and Fermi statistics. It compares partial-wave and Born cross sections at 3kT only; the departures are larger at lower energies.

## Numerical verification

```python
"""
Result under test: coupled relaxation times of heavy (h) and light (l) holes
scattered by screened charged impurities, in spherical parabolic bands:
  g_h[(T_h + r s) tau_h - b tau_l] = 1,  g_l[(T_l + s/r) tau_l - b tau_h] = 1
  g_i = 2 pi N m_i/(eps^2 k_i^3),  r = k_l/k_h = sqrt(m_l/m_h)
  T_i: intraband transport factor; s: interband escape; b: interband return.
N: impurity density, beta: inverse screening length, eps: dielectric constant.
Neglecting interband transitions (s = b = 0) overestimates the total mobility.
Hartree atomic units inside; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0]
TIME = sc.physical_constants['atomic unit of time'][0]
CM3 = (BOHR * 100)**3                      # one cm^-3 in Bohr^-3
NM = BOHR * 1e9                            # one Bohr in nm
PS = TIME * 1e12                           # one atomic time unit in ps
MOBILITY = sc.e * TIME / sc.m_e * 1e4      # atomic unit in cm^2/(V s)

# Example inputs: rough germanium values
temperature = 77.0
eps = 16.0
masses = (0.35, 0.043)
doping_cm3 = 1e16
acceptor_ev, split_off_ev = 0.011, 0.29
deformation_ev, elastic_pa = 4.6, 1.3e11
luttinger = (13.4, 4.2, 5.7)

kT = sc.k * temperature / sc.e / HARTREE_EV
doping = doping_cm3 * CM3
gx, gw = np.polynomial.legendre.leggauss(48)


def angular_factors(a):
    """Intraband transport, interband escape, interband return, scalar factor."""
    a = np.atleast_1d(np.asarray(a, float))
    log = np.log((a + 1) / (a - 1))
    closed = np.array([
        ((3*a - 1)**2 * log - (2 + 6*a*a)/(a + 1) + 6 - 12*a) / 4,
        1.5 * (a*log - 2),
        0.75 * ((3*a*a - 1)*log - 6*a),
        log - 2/(a + 1)])
    # Quadrature avoids cancellation when a is large
    kernel = gw / (np.maximum(a, 4.0)[:, None] - gx)**2
    numerators = np.array([(1-gx)*(1+3*gx**2)/4, 3*(1-gx**2)/4,
                           3*gx*(1-gx**2)/4, 1-gx])
    direct = numerators @ kernel.T
    return np.where(a > 4, direct, closed)


def ingredients(E, beta2, m):
    kh, kl = np.sqrt(2*m[0]*E), np.sqrt(2*m[1]*E)
    fh = angular_factors(1 + beta2/(2*kh**2))
    fl = angular_factors(1 + beta2/(2*kl**2))
    fx = angular_factors((kh**2 + kl**2 + beta2)/(2*kh*kl))
    return kh, kl, fh, fl, fx[1], fx[2]


def relaxation_times(E, N, beta2, m=masses, mode='coupled', extra=0.0):
    E = np.atleast_1d(np.asarray(E, float))
    kh, kl, fh, fl, s, b = ingredients(E, beta2, m)
    r = np.sqrt(m[1]/m[0])
    Th, Tl = (fh[3], fl[3]) if mode == 'scalar' else (fh[0], fl[0])
    if mode in ('intraband', 'scalar'):
        s, b = 0*s, 0*b
    if mode == 'no return':
        b = 0*b
    gh = 2*np.pi*N*m[0]/(eps**2*kh**3)
    gl = 2*np.pi*N*m[1]/(eps**2*kl**3)
    hh, ll = gh*(Th + r*s) + extra, gl*(Tl + s/r) + extra
    hl, lh = -gh*b, -gl*b
    det = hh*ll - hl*lh
    return np.array([(ll - hl)/det, (hh - lh)/det])


def phonon_rate(E, m=masses):
    """Elastic acoustic rate; each overlap has angular mean one half."""
    D = deformation_ev/HARTREE_EV
    c = elastic_pa/(HARTREE_EV*sc.e/BOHR**3)
    states = sum(x**1.5*np.sqrt(2*E)/(2*np.pi**2) for x in m)
    return 2*np.pi*D**2*kT/c*0.5*states


def mobility(N, p, mode='coupled', m=masses, phonons=False, fermi=False, n=200):
    """Heavy, light and population-weighted drift mobility in cm^2/(V s)."""
    y, w = np.polynomial.legendre.leggauss(n)
    tmax = np.sqrt(45.0)
    t = (y + 1)*tmax/2
    x, dx = t*t, t*tmax*w
    if fermi:
        scale = sum(q**1.5 for q in m)*(2*kT)**1.5/(2*np.pi**2)

        def excess(eta):
            return scale*np.sum(dx*np.sqrt(x)/(np.exp(x-eta)+1)) - p
        eta = brentq(excess, -25, 15)
        f = 1/(np.exp(x-eta) + 1)
        slope = f*(1-f)
    else:
        f = slope = np.exp(-x)
    F = np.sum(dx*np.sqrt(x)*f)
    beta2 = 4*np.pi*p/(eps*kT)*np.sum(dx*np.sqrt(x)*slope)/F
    extra = phonon_rate(x*kT, m) if phonons else 0.0
    tau = relaxation_times(x*kT, N, beta2, m, mode, extra)
    mu = (2/3)*np.sum(dx*x**1.5*slope*tau, axis=1)/F/np.array(m)*MOBILITY
    weight = np.array(m)**1.5
    return np.append(mu, np.sum(weight*mu)/weight.sum())


def percent_error(approximate, reference):
    return 100*(approximate/reference - 1)


def sphere_solution(E, N, beta2, m, coupled=True, n=24):
    """Solve the integral Boltzmann equation on two discretized spheres."""
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = 2*np.pi*np.arange(2*n)/(2*n)
    Z, P = np.meshgrid(z, phi, indexing='ij')
    S = np.sqrt(1-Z*Z)
    dirs = np.stack([S*np.cos(P), S*np.sin(P), Z], -1).reshape(-1, 3)
    w = np.repeat(wz, 2*n)*np.pi/n
    up = np.diag([np.sqrt(3), 2, np.sqrt(3)], 1).astype(complex)
    J = np.array([(up+up.T)/2, (up-up.T)/(2j), np.diag([1.5, .5, -.5, -1.5])])
    Jn = np.einsum('pi,iab->pab', dirs, J)
    g1, g2 = (1/m[1]+1/m[0])/2, (1/m[1]-1/m[0])/4
    H = (g1+2.5*g2)/2*np.eye(4) - g2*(Jn @ Jn)
    energy, vec = np.linalg.eigh(H)
    assert np.allclose(energy, [.5/m[0], .5/m[0], .5/m[1], .5/m[1]])
    proj = []
    for part in (vec[:, :, :2], vec[:, :, 2:]):
        proj.append((part @ part.conj().transpose(0, 2, 1)).reshape(-1, 16))
    cosine = dirs @ dirs.T
    size = len(w)
    k = [np.sqrt(2*q*E) for q in m]
    rate = np.zeros((2*size, 2*size))
    for i in range(2):
        for j in range(2):
            overlap = (proj[i] @ proj[j].conj().T).real/2
            expected = (1+3*cosine**2)/4 if i == j else 3*(1-cosine**2)/4
            assert np.max(abs(overlap-expected)) < 1e-10
            if i != j and not coupled:
                continue
            q2 = k[i]**2 + k[j]**2 - 2*k[i]*k[j]*cosine
            V2 = (4*np.pi/(eps*(q2+beta2)))**2
            block = 2*np.pi*N*V2*overlap*m[j]*k[j]/(2*np.pi)**3*w
            rate[i*size:(i+1)*size, j*size:(j+1)*size] = block
    out = rate.sum(axis=1)
    M = np.diag(out) - rate
    # Fix the freely addable isotropic part without changing the current
    dos = np.concatenate([m[i]*k[i]*w for i in range(2)])
    groups = ([slice(0, 2*size)] if coupled else
              [slice(0, size), slice(size, 2*size)])
    for group in groups:
        M[group, group] += out[group].mean()*dos[group]/dos[group].sum()
    along = dirs @ np.array([1, 2, 2])/3
    speed = [k[i]/m[i] for i in range(2)]
    g = np.linalg.solve(M, np.concatenate([speed[0]*along, speed[1]*along]))
    tau, residual = [], []
    for i in range(2):
        part = g[i*size:(i+1)*size]
        tau.append(np.sum(w*part*along)/(speed[i]*np.sum(w*along**2)))
        residual.append(np.max(abs(part-tau[i]*speed[i]*along))/np.max(abs(part)))
    return np.array(tau), max(residual)


def partial_wave_ratio(k, m, Z, beta):
    """Scalar momentum-transfer cross section divided by its Born value.
    Positive Z is attractive. Numerov integration uses a logarithmic radius."""
    l = np.arange(int(14*k/beta)+13)
    first, last = np.log(1e-3/k), np.log(20/beta)
    count = int((last-first)/5e-4)
    y = np.linspace(first, last, count)
    h, rad = y[1]-y[0], np.exp(y)
    radial = -2*m*Z*rad*np.exp(-beta*rad) - (k*rad)**2
    base = h*h/12*(l+.5)**2
    extra = h*h/12*radial
    T0, T1 = base+extra[0], base+extra[1]
    start = np.exp(h*(l+.5))*(1-m*Z*rad[1]/(l+1))/(1-m*Z*rad[0]/(l+1))
    R = start*(1-T1)/(1-T0)
    for q in extra[1:-1]:
        T = base+q
        R = (2+10*T)/(1-T) - 1/R
    ratio = R*(1-base-extra[-2])/(1-base-extra[-1])*np.sqrt(rad[-1]/rad[-2])
    ka, kb = k*rad[-2], k*rad[-1]
    ja, jb = ka*spherical_jn(l, ka), kb*spherical_jn(l, kb)
    ya, yb = ka*spherical_yn(l, ka), kb*spherical_yn(l, kb)
    delta = np.arctan((jb-ratio*ja)/(yb-ratio*ya))
    sigma = 4*np.pi/k**2*np.sum((l[:-1]+1)*np.sin(delta[:-1]-delta[1:])**2)
    born = 2*np.pi*Z**2*m**2/k**4*angular_factors(1+beta**2/(2*k*k))[3, 0]
    return sigma/born


# Angular formulas against integrals from their definitions
for a in (1.005, 1.14, 1.7, 3.0, 8.0):
    numerators = (lambda x: (1-x)*(1+3*x*x)/4, lambda x: 3*(1-x*x)/4,
                  lambda x: 3*x*(1-x*x)/4, lambda x: 1-x)
    direct = [quad(lambda x: f(x)/(a-x)**2, -1, 1, epsabs=1e-12,
                   epsrel=1e-10, limit=300)[0] for f in numerators]
    formula = angular_factors(a)[:, 0]
    assert np.allclose(formula, direct, rtol=1e-7, atol=1e-10)
    # Equal masses must recover scalar scattering
    assert abs(formula[0]+formula[1]-formula[2]-direct[3]) < 1e-8

# Full angular Boltzmann equation, with and without interband transitions
beta2 = 4*np.pi*doping/(eps*kT)
beta = np.sqrt(beta2)
test_E = 0.1*kT
sphere_errors, sphere_tau = [], []
for m, coupled in ((masses, True), (masses, False), ((0.35, 0.2), True)):
    numerical, shape_error = sphere_solution(test_E, doping, beta2, m, coupled)
    mode = 'coupled' if coupled else 'intraband'
    formula = relaxation_times(test_E, doping, beta2, m, mode)[:, 0]
    sphere_errors.append(np.max(abs(numerical/formula-1)))
    sphere_tau.append(numerical)
    assert sphere_errors[-1] < 1e-5 and shape_error < 1e-5

# Single-energy conductivity ratio against the discretized solution
r = np.sqrt(masses[1]/masses[0])
kh, kl, fh, fl, s, b = ingredients(np.array([test_E]), beta2, masses)
Khh, Kll = fh[0]+r*s, fl[0]+s/r
closed_ratio = ((Kll+r*r*Khh+2*r*b)/(Khh*Kll-b*b)/(1/fh[0]+r*r/fl[0]))[0]
current_weight = np.array([kh[0]**3/masses[0], kl[0]**3/masses[1]])
sphere_ratio = current_weight@sphere_tau[0]/(current_weight@sphere_tau[1])
assert abs(closed_ratio/sphere_ratio-1) < 1e-5

# Overestimate of conductivity over a broad parameter range
for r_scan in np.linspace(0.08, 0.97, 25):
    m = (1.0, r_scan**2)
    for screen2 in np.logspace(-4, 1, 25):
        _, _, _, _, ss, bb = ingredients(np.array([0.5]), screen2, m)
        assert ss[0] > bb[0] > 0
        full = relaxation_times(0.5, 1.0, screen2, m)[:, 0]
        intra = relaxation_times(0.5, 1.0, screen2, m, 'intraband')[:, 0]
        assert full[0]+r_scan*full[1] < intra[0]+r_scan*intra[1]

# Thermal averaging against the analytic acoustic-phonon average
phonon_only = mobility(0.0, doping, phonons=True)
analytic = 4/(3*np.sqrt(np.pi))/phonon_rate(kT)/np.array(masses)*MOBILITY
assert np.allclose(phonon_only[:2], analytic, rtol=1e-6)
for f in (lambda x: (1+3*x*x)/4, lambda x: 3*(1-x*x)/4):
    assert abs(quad(f, -1, 1)[0]/2-0.5) < 1e-12
    assert abs(quad(lambda x: x*f(x), -1, 1)[0]) < 1e-12

# Weak-potential partial waves; averaging signs removes the odd correction
E3 = 3*kT
k3 = [np.sqrt(2*m*E3) for m in masses]
weak = np.mean([partial_wave_ratio(k3[0], masses[0], z*0.05/eps, beta)
                for z in (-1, 1)])
assert abs(weak-1) < 0.005
born_ratio = [partial_wave_ratio(k3[i], masses[i], 1/eps, beta) for i in range(2)]

# Main example
modes = ('coupled', 'intraband', 'no return', 'scalar')
mu = {mode: mobility(doping, doping, mode) for mode in modes}
error = percent_error(mu['intraband'], mu['coupled'])
mesh_shift = np.max(abs(mobility(doping, doping, n=400)/mu['coupled']-1))*100
assert mesh_shift < 0.001
assert error[2] > 0

print(f"T = {temperature:.0f} K; kT = {kT*HARTREE_EV*1e3:.3f} meV")
print(f"masses h,l = {masses[0]:.3f}, {masses[1]:.3f} m_e; eps = {eps:.1f}")
print(f"acceptors = {doping_cm3:.1e} cm^-3; r = {r:.4f}")
print(f"screening length = {NM/beta:.2f} nm")
print(f"mean impurity spacing N^(-1/3) = {doping**(-1/3)*NM:.2f} nm")
kh, kl, fh, fl, s, b = ingredients(np.array([E3]), beta2, masses)
ax = (kh[0]**2+kl[0]**2+beta2)/(2*kh[0]*kl[0])
print(f"at 3kT: k_h,k_l = {kh[0]/NM:.4f}, {kl[0]/NM:.4f} nm^-1")
print(f"a_h,a_l,a_hl = {1+beta2/(2*kh[0]**2):.5f}, {1+beta2/(2*kl[0]**2):.5f}, {ax:.5f}")
print(f"T_h,T_l = {fh[0,0]:.4f}, {fl[0,0]:.4f}; s,b = {s[0]:.4f}, {b[0]:.4f}")
print(f"r*s,s/r = {r*s[0]:.4f}, {s[0]/r:.4f}")
s0, b0 = angular_factors((r+1/r)/2)[1:3, 0]
print(f"unscreened s,b = {s0:.4f}, {b0:.4f}")
gamma = [2*np.pi*doping*masses[i]/(eps**2*k3[i]**3)/PS for i in range(2)]
print(f"gamma_h,gamma_l at 3kT = {gamma[0]:.4f}, {gamma[1]:.4f} ps^-1")
for mode in ('coupled', 'intraband'):
    tau = relaxation_times(E3, doping, beta2, mode=mode)[:, 0]*PS
    print(f"tau_h,tau_l at 3kT, {mode} = {tau[0]:.4f}, {tau[1]:.4f} ps")
print("mobilities h, l, total in cm^2/(V s):")
for mode in modes:
    print(f"  {mode}: {mu[mode][0]:.1f}, {mu[mode][1]:.1f}, {mu[mode][2]:.1f}")
print(f"error intraband only h,l,total = {error[0]:.2f}, {error[1]:.2f}, {error[2]:.2f} %")
for mode in ('no return', 'scalar'):
    err = percent_error(mu[mode], mu['coupled'])
    print(f"error {mode} h,l,total = {err[0]:.2f}, {err[1]:.2f}, {err[2]:.2f} %")
population = masses[1]**1.5/sum(m**1.5 for m in masses)
print(f"light-hole population = {100*population:.2f} %")
print(f"light-hole current share = {100*population*mu['coupled'][1]/mu['coupled'][2]:.2f} %")
print(f"energy-mesh shift = {mesh_shift:.2e} %")
print("intraband-only error versus doping, h,l,total:")
for density in (1e14, 1e15, 1e16, 1e17):
    n = density*CM3
    err = percent_error(mobility(n, n, 'intraband'), mobility(n, n))
    print(f"  {density:.0e} cm^-3: {err[0]:.2f}, {err[1]:.2f}, {err[2]:.2f} %")

# Sizes of neglected effects
print(f"phonon inputs: {deformation_ev:.1f} eV, {elastic_pa/1e9:.0f} GPa")
with_phonons = mobility(doping, doping, phonons=True)
err = percent_error(mobility(doping, doping, 'intraband', phonons=True), with_phonons)
print(f"acoustic-only total mobility = {phonon_only[2]:.0f} cm^2/(V s)")
print(f"with phonons: total = {with_phonons[2]:.0f} cm^2/(V s)")
print(f"with phonons: error without impurity interband transitions h,l,total = {err[0]:.2f}, {err[1]:.2f}, {err[2]:.2f} %")
fermi_mu = mobility(doping, doping, fermi=True)
print(f"Fermi-statistics mobility shift = {percent_error(fermi_mu[2], mu['coupled'][2]):.2f} %")
Nv = 2*sum((m*kT/(2*np.pi))**1.5 for m in masses)
mass_action = Nv/4*np.exp(-acceptor_ev/HARTREE_EV/kT)
ionized = (-mass_action+np.sqrt(mass_action**2+4*mass_action*doping))/2
ion_mu = mobility(ionized, ionized)
ion_err = percent_error(mobility(ionized, ionized, 'intraband'), ion_mu)
print(f"ionized fraction, {acceptor_ev*1e3:.0f} meV acceptor = {100*ionized/doping:.1f} %")
print(f"partly ionized, screening by free holes only: total = {ion_mu[2]:.0f} cm^2/(V s); error = {ion_err[2]:.2f} %")
for axis, g in (('100', luttinger[1]), ('111', luttinger[2])):
    m = (1/(luttinger[0]-2*g), 1/(luttinger[0]+2*g))
    full = mobility(doping, doping, m=m)
    err = percent_error(mobility(doping, doping, 'intraband', m=m), full)
    print(f"masses along {axis} = {m[0]:.3f}, {m[1]:.3f} m_e")
    print(f"  total = {full[2]:.0f} cm^2/(V s); error = {err[2]:.2f} %")
print(f"3kT/split-off energy = {E3*HARTREE_EV/split_off_ev:.4f}")
print(f"k*Bohr radius at 3kT h,l = {k3[0]*eps/masses[0]:.3f}, {k3[1]*eps/masses[1]:.3f}")
print(f"partial-wave/Born cross section h,l = {born_ratio[0]:.3f}, {born_ratio[1]:.3f}")
print(f"weak-coupling partial-wave/Born = {weak:.5f}")
print(f"largest sphere-test discrepancy = {max(sphere_errors):.2e}")
print("no test failed")
```

Printed output:

```
T = 77 K; kT = 6.635 meV
masses h,l = 0.350, 0.043 m_e; eps = 16.0
acceptors = 1.0e+16 cm^-3; r = 0.3505
screening length = 24.22 nm
mean impurity spacing N^(-1/3) = 46.42 nm
at 3kT: k_h,k_l = 0.4276, 0.1499 nm^-1
a_h,a_l,a_hl = 1.00466, 1.03793, 1.61504
T_h,T_l = 3.6306, 1.7980; s,b = 0.5063, 0.1410
r*s,s/r = 0.1775, 1.4444
unscreened s,b = 0.5177, 0.1457
gamma_h,gamma_l at 3kT = 0.0454, 0.1296 ps^-1
tau_h,tau_l at 3kT, coupled = 5.8799, 2.6360 ps
tau_h,tau_l at 3kT, intraband = 6.0649, 4.2924 ps
mobilities h, l, total in cm^2/(V s):
  coupled: 25106.7, 91227.5, 27836.5
  intraband: 25895.5, 149192.2, 30985.8
  no return: 24694.5, 82443.4, 27078.6
  scalar: 18606.8, 89518.9, 21534.4
error intraband only h,l,total = 3.14, 63.54, 11.31 %
error no return h,l,total = -1.64, -9.63, -2.72 %
error scalar h,l,total = -25.89, -1.87, -22.64 %
light-hole population = 4.13 %
light-hole current share = 13.53 %
energy-mesh shift = 1.33e-13 %
intraband-only error versus doping, h,l,total:
  1e+14 cm^-3: 1.49, 18.15, 3.55 %
  1e+15 cm^-3: 2.02, 29.36, 5.55 %
  1e+16 cm^-3: 3.14, 63.54, 11.31 %
  1e+17 cm^-3: 6.17, 212.56, 33.22 %
phonon inputs: 4.6 eV, 130 GPa
acoustic-only total mobility = 98895 cm^2/(V s)
with phonons: total = 17432 cm^2/(V s)
with phonons: error without impurity interband transitions h,l,total = 2.03, 51.26, 9.97 %
Fermi-statistics mobility shift = 0.16 %
ionized fraction, 11 meV acceptor = 80.6 %
partly ionized, screening by free holes only: total = 32727 cm^2/(V s); error = 10.42 %
masses along 100 = 0.200, 0.046 m_e
  total = 41195 cm^2/(V s); error = 21.19 %
masses along 111 = 0.500, 0.040 m_e
  total = 21342 cm^2/(V s); error = 7.43 %
3kT/split-off energy = 0.0686
k*Bohr radius at 3kT h,l = 1.034, 2.951
partial-wave/Born cross section h,l = 0.869, 1.077
weak-coupling partial-wave/Born = 0.99904
largest sphere-test discrepancy = 1.76e-10
no test failed
```
